# Dispersion-induced fading of a chirped intensity-modulated link

**Result.** A weak RF tone of frequency $f$ modulates the power of an optical carrier. The light crosses a dispersive fibre of length $L$ and falls on a photodiode. The detected RF power is proportional to

$$(1+\alpha^2)\cos^2\!\left(\frac{\pi\lambda^2DLf^2}{c}+\arctan\alpha\right),$$

where $\alpha$ is the chirp parameter, $D$ the dispersion parameter and $\lambda$ the vacuum wavelength of the carrier. The signs of $\alpha$ and $D$ are fixed below.

## 1. Premises and conventions

**Field.** The optical field is $\mathrm{Re}[A(t)e^{i\omega_0t}]$, with $\omega_0=2\pi c/\lambda$. The envelope is scaled so that $|A|^2=P$ is the optical power. A wave travelling towards $+z$ carries the factor $e^{-i\beta(\omega)z}$.

**Chirp.** Write $A=\sqrt P\,e^{i\varphi}$. The instantaneous angular frequency is $\omega_0+\dot\varphi$. The chirp parameter is defined by

$$\dot\varphi=\frac{\alpha}{2}\,\frac{\dot P}{P}. \tag{1}$$

Positive $\alpha$ means that the optical frequency is raised while the power rises. This statement refers to the optical frequency itself, so the sign of $\alpha$ does not depend on the choice of phasor.

**Drive.** The power leaving the transmitter is $P=P_0(1+m\cos\Omega t)$, with $\Omega=2\pi f$ and $|m|\ll1$. Field and photocurrent are kept to first order in $m$. The parameter $\alpha$ is real and has the same value at all drive frequencies considered.

**Fibre.** Propagation is linear, in one mode and one polarisation. Carrier and sidebands suffer the same power loss factor $T$. The part of $\beta(\omega_0+\Omega)-\beta(\omega_0)$ that is even in $\Omega$ is $\tfrac12\beta_2\Omega^2$.

**Dispersion parameter.** With $\beta_1(\omega)=d\beta/d\omega$ the group delay per length,

$$D=\frac{d\beta_1}{d\lambda}=\beta_2\frac{d\omega}{d\lambda}=-\frac{2\pi c}{\lambda^2}\,\beta_2. \tag{2}$$

Positive $D$ means that longer wavelengths arrive later.

**Receiver.** The photocurrent is $\mathcal R\,|A|^2$ with a responsivity $\mathcal R$ that is constant over the RF band. It flows through a load resistance $R_L$.

## 2. The modulated field

Integrate (1) from the power $P_0$, where the phase is set to zero:

$$\varphi=\frac{\alpha}{2}\ln\frac{P}{P_0}.$$

Amplitude and phase then combine into one power law:

$$A(0,t)=\sqrt{P_0}\left(\frac{P}{P_0}\right)^{(1+i\alpha)/2}
=\sqrt{P_0}\,(1+m\cos\Omega t)^{(1+i\alpha)/2}.$$

Expand to first order in $m$:

$$A(0,t)=\sqrt{P_0}\,\bigl[1+g\cos\Omega t\bigr],\qquad g=\frac m2(1+i\alpha). \tag{3}$$

The real part of $g$ is amplitude modulation and the imaginary part is phase modulation. Since $\cos\Omega t=\tfrac12(e^{i\Omega t}+e^{-i\Omega t})$, the field has a carrier and two sidebands of equal complex amplitude $g/2$ relative to the carrier. This is the double-sideband signal.

## 3. Where the chirp comes from: a Mach–Zehnder modulator

Take a model modulator with equal splitting and two phase shifters that change phase without changing loss. Let $\phi_1,\phi_2$ be the phases which the arms add to the envelope. Then $A\propto e^{i\phi_1}+e^{i\phi_2}$. Bias it at quadrature and drive both arms:

$$\phi_1=-\frac\pi4+b_1\cos\Omega t,\qquad \phi_2=\frac\pi4+b_2\cos\Omega t.$$

At zero drive the sum is $e^{-i\pi/4}+e^{i\pi/4}=\sqrt2$. To first order in $b_1,b_2$ the relative change of the field is

$$\frac{\delta A}{A}=\frac{i}{\sqrt2}\left(b_1e^{-i\pi/4}+b_2e^{i\pi/4}\right)\cos\Omega t
=\frac12\bigl[(b_1-b_2)+i(b_1+b_2)\bigr]\cos\Omega t.$$

Comparison with (3) gives, for $b_1\ne b_2$,

$$m=b_1-b_2,\qquad \alpha=\frac{b_1+b_2}{b_1-b_2}. \tag{4}$$

- Push-pull drive, $b_2=-b_1$: $\alpha=0$.
- Drive on arm 1 alone, $b_2=0$: $\alpha=+1$.
- Drive on arm 2 alone, $b_1=0$: $\alpha=-1$.

At the opposite quadrature point the static phases $-\pi/4$ and $+\pi/4$ are exchanged. The real part of $\delta A/A$ then changes sign while the imaginary part stays, so $\alpha$ changes sign. Choice of arm and choice of bias slope both set the sign of the chirp.

## 4. Propagation

Relative to the carrier, the sidebands at $\omega_0\pm\Omega$ acquire the phases $-\Delta_\pm$, where

$$\Delta_\pm=\bigl[\beta(\omega_0\pm\Omega)-\beta(\omega_0)\bigr]L.$$

Split them into half-sum and half-difference:

$$\theta=\frac{\Delta_++\Delta_-}{2},\qquad \chi=\frac{\Delta_+-\Delta_-}{2},\qquad \Delta_\pm=\theta\pm\chi.$$

The sideband sum becomes

$$\frac g2\left(e^{i\Omega t-i\Delta_+}+e^{-i\Omega t-i\Delta_-}\right)
=g\,e^{-i\theta}\cos(\Omega t-\chi).$$

Hence

$$A(L,t)=\sqrt{TP_0}\;e^{-i\beta(\omega_0)L}\left[1+g\,e^{-i\theta}\cos(\Omega t-\chi)\right]. \tag{5}$$

The two phases play different roles.

- $\chi$ collects the terms of $\beta$ that are odd in $\Omega$: group delay and third-order dispersion among them. It shifts the phase of the RF tone and leaves its amplitude unchanged.
- $\theta$ collects the even terms. It rotates both sidebands in the same sense against the carrier, and so exchanges amplitude and phase modulation.

By the fibre premise and (2),

$$\theta=\frac12\beta_2\Omega^2L
=-\frac12\cdot\frac{\lambda^2D}{2\pi c}\,(2\pi f)^2L=-\psi,
\qquad \psi=\frac{\pi\lambda^2DLf^2}{c}. \tag{6}$$

The angle $\psi$ has the sign of $D$.

## 5. Detection

Square (5) and keep the first order in $m$:

$$|A(L,t)|^2=TP_0\left[1+2\,\mathrm{Re}\!\left(g\,e^{i\psi}\right)\cos(\Omega t-\chi)\right].$$

Insert $g$:

$$2\,\mathrm{Re}\!\left(g\,e^{i\psi}\right)=m\,\mathrm{Re}\bigl[(1+i\alpha)(\cos\psi+i\sin\psi)\bigr]=m(\cos\psi-\alpha\sin\psi).$$

Now use polar form. For real $\alpha$ the number $1+i\alpha$ has positive real part, so $1+i\alpha=\sqrt{1+\alpha^2}\,e^{i\arctan\alpha}$ with $\arctan\alpha$ between $-\pi/2$ and $\pi/2$. Therefore

$$\cos\psi-\alpha\sin\psi=\sqrt{1+\alpha^2}\,\cos(\psi+\arctan\alpha).$$

The RF current has amplitude $\mathcal R\,TP_0\,|m|\sqrt{1+\alpha^2}\,|\cos(\psi+\arctan\alpha)|$. A sinusoidal current of amplitude $i_1$ delivers the mean power $\tfrac12R_Li_1^2$, so

$$\boxed{P_{\rm RF}=\frac{R_L}{2}\,(\mathcal R\,TP_0m)^2\,(1+\alpha^2)\cos^2\!\left(\frac{\pi\lambda^2DLf^2}{c}+\arctan\alpha\right)} \tag{7}$$

Define the fading factor

$$G=(1+\alpha^2)\cos^2(\psi+\arctan\alpha)=(\cos\psi-\alpha\sin\psi)^2.$$

At $\psi=0$ it equals 1 for every $\alpha$: without dispersion a square-law detector does not respond to the phase modulation. $G$ is thus the RF power relative to a dispersion-free link with equal $m$, $P_0$ and $T$.

**Order of the correction.** Replacing $m$ by $-m$ in the drive equals a time shift by half an RF period. Such a shift reverses the sign of the fundamental in the photocurrent. The full fundamental amplitude is therefore odd in $m$, and the first term beyond (7) is of order $m^3$ in current. At a zero of $G$ the current of order $m$ vanishes, and any remaining current at $f$ is of order $m^3$ or higher.

## 6. Nulls

Let $D\ne0$ and $s=D/|D|$. Cosine is even, so

$$|\cos(\psi+\arctan\alpha)|=|\cos(|\psi|+s\arctan\alpha)|.$$

This vanishes when

$$|\psi|=\left(k+\frac12\right)\pi-s\arctan\alpha,\qquad k\ \text{integer}.$$

Because $|\arctan\alpha|<\pi/2$, the right side is positive for $k\ge0$ and negative for $k\le-1$. The nulls are therefore numbered by $k=0,1,2,\dots$ Solving (6) for the frequency gives

$$f_k=\sqrt{\frac{c}{\lambda^2|D|L}\left(k+\frac12-\frac{s}{\pi}\arctan\alpha\right)}. \tag{8}$$

For $\alpha=0$ the first null is

$$f_0=\sqrt{\frac{c}{2\lambda^2|D|L}}. \tag{9}$$

**Meaning of the null at zero chirp.** At $\psi=\pi/2$ the bracket in (5) is $1+i(m/2)\cos(\Omega t-\chi)$. To first order this is pure phase modulation, with constant power. The fibre has turned the amplitude modulation into phase modulation.

**Shift by chirp.** Dividing (8) at $k=0$ by (9),

$$\frac{f_0(\alpha)}{f_0(0)}=\sqrt{1-\frac{2s}{\pi}\arctan\alpha}.$$

If $\alpha D>0$, the first null moves down in frequency. If $\alpha D<0$, it moves up. For $\alpha D<0$ the factor $G$ first rises with $|\psi|$, since

$$\left.\frac{dG}{d\psi}\right|_{\psi=0}=-2\alpha.$$

It reaches its maximum $1+\alpha^2$ at $|\psi|=\arctan|\alpha|$. There $\psi=-\arctan\alpha$, so $g\,e^{i\psi}$ is real: to first order in $m$ the light carries pure amplitude modulation.

**Reading the parameters from two nulls.** Since $\alpha$ is the same at both null frequencies, equation (8) gives a spacing free of $\alpha$:

$$f_1^2-f_0^2=\frac{c}{\lambda^2|D|L}.$$

This yields $|D|L$. Dividing $f_0^2$ by the spacing leaves $\tfrac12-(s/\pi)\arctan\alpha$, hence

$$\alpha=s\cot\!\left(\frac{\pi f_0^2}{f_1^2-f_0^2}\right). \tag{10}$$

The sign of $D$ must be known to obtain the sign of $\alpha$.

## 7. Numerical illustration: a radio-over-fibre link

A tone at 28 GHz is sent over 20 km of fibre on a carrier at 1550 nm. The model fibre has an assumed dispersion parameter $D=$ 17 ps/(nm km), so $s=+1$. The transmitter is the model Mach–Zehnder modulator of section 3, with push-pull drive or with one driven arm. The depth $m$ is the same in all three cases.

**Dispersion angle.** From (6), $\psi=$ 6.71 rad, which is 2.14 times $\pi$.

**Nulls and fading factor.** Equations (8) and (7) give:

| $\alpha$ | $f_0$ (GHz) | $f_1$ (GHz) | $f_2$ (GHz) | $G$ at the tone | $10\log_{10}G$ (dB) |
|---|---|---|---|---|---|
| $0$ | 13.5 | 23.5 | 30.3 | 0.828 | -0.82 |
| $+1$ | 9.58 | 21.4 | 28.7 | 0.245 | -6.11 |
| $-1$ | 16.6 | 25.3 | 31.8 | 1.75 | 2.44 |

In all three cases the tone lies between the second and the third null. 

Moving the drive from arm 1 to arm 2 changes $\alpha$ from $+1$ to $-1$. At equal $|m|$ this raises the detected RF power by 8.55 dB in the model link.